\section*{Point indentation of a clamped few-layer hBN sheet: solution key}

\textbf{Question.} A sheet is clamped at radius $a$ and pushed down a distance $\delta$ at its centre by a force $F$. Find $F(\delta)$ for weak and strong indentation, the first corrections, and the crossovers.

\textbf{Premises.} The sheet is isotropic, has no bending stiffness, and obeys Hooke's law with two-dimensional modulus $Y$ and Poisson ratio $\nu$. Slopes are small, so the strains added to the flat, pretensioned state are $\epsilon_r=u'+w'^2/2$ and $\epsilon_\theta=u/r$, with $w$ positive downwards. The pretension is $\tau>0$ unless set to zero. The tip is a flat disc of radius $b$ bonded to the sheet, hence $u(b)=u(a)=w(a)=0$ and $w(b)=\delta$. A point load means $b\to0$. We take $\nu=1/3$ except in part (e).

\subsection*{(a) Dimensional analysis [3 marks]}

Force and length are the two independent dimensions, so $F/(\tau a)$ depends on $\delta/a$, $Y/\tau$, $b/a$ and $\nu$. Equilibrium and compatibility read
\begin{equation}
2\pi rN_rw'=-F,\qquad N_\theta=(rN_r)',\qquad r(N_r+N_\theta)'=-\tfrac12Yw'^2 .
\label{fvk}
\end{equation}
Scaling $r$ by $a$, $w$ by $\delta$ and the tensions by $\tau$ merges two of the groups:
\begin{equation}
F=\tau\delta\,\Phi(m,b/a,\nu),\qquad m=\frac{Y\delta^2}{\tau a^2}.
\end{equation}

\subsection*{(b) Reduction [4 marks]}

Let $s=r^2$ and $\varphi=sN_r$. Then $N_r+N_\theta=2\,d\varphi/ds$, and (\ref{fvk}) becomes
\begin{equation}
\frac{d^2\varphi}{ds^2}=-\frac{YF^2}{32\pi^2\varphi^2},\qquad \frac{dw}{ds}=-\frac{F}{4\pi\varphi}.
\label{kepler}
\end{equation}
Since $Yu/r=N_\theta-\nu N_r-(1-\nu)\tau$, the condition $u=0$ is
\begin{equation}
2\frac{d\varphi}{ds}-(1+\nu)\frac{\varphi}{s}=(1-\nu)\tau .
\label{edge}
\end{equation}

\subsection*{(c) Weak indentation with a finite tip [5 marks]}

At lowest order $N_r=\tau$, so $w=(F/2\pi\tau)\ln(a/r)$. For the correction put $\sigma=s/a^2$, $q=(b/a)^2$, $L=\ln(a/b)$ and $\varphi=\tau a^2(\sigma+f)$. To first order in $k=YF^2/(32\pi^2\tau^3a^2)$, $f''=-k/\sigma^2$. With (\ref{edge}) at both edges,
\begin{equation}
f=k(\ln\sigma+\alpha\sigma+\beta),\quad \alpha=\frac{4L}{1-q},\quad \beta=\frac32+\frac{\alpha}{2}.
\end{equation}
Integrating $dw/ds$ gives $\delta=(F/4\pi\tau)(2L-kJ)$, where
\begin{equation}
J=\int_q^1\frac{f}{k\sigma^2}\,d\sigma=\frac{5(1-q)}{2q}+\frac{8L^2}{1-q}.
\end{equation}
Inverting, with $k=m/(8L^2)$ at this order,
\begin{equation}
F=\frac{2\pi\tau\delta}{\ln(a/b)}\left[1+\frac{mJ}{16L^3}+\dots\right].
\label{weak}
\end{equation}
For $b\ll a$ the term $5/(2q)$ dominates $J$. The correction then equals the leading term at
\begin{equation}
\delta_1=b\sqrt{\frac{32\,\tau L^3}{5Y}} .
\end{equation}
Apart from the logarithm, this crossover is set by the tip radius $b$.

\subsection*{(d) Point load at any pretension [7 marks]}

A nonzero $\varphi(0)$ would make $u$ diverge as $1/r$, so $\varphi(0)=0$. Equation (\ref{kepler}) is then solved by
\begin{equation}
\varphi=gB(\cosh\eta-1),\quad s=B(\sinh\eta-\eta),\quad g^3B=\frac{YF^2}{32\pi^2}.
\end{equation}
Because $ds/\varphi=d\eta/g$, the profile is $w=\delta(1-\eta/H)$, where $H$ is the value of $\eta$ at the clamp, and $\delta=FH/(4\pi g)$. Condition (\ref{edge}) at $r=a$ gives
\begin{equation}
\frac{g}{\tau}=\frac{1}{3D},\qquad D=\coth\frac H2-\frac23\,\frac{\cosh H-1}{\sinh H-H},
\end{equation}
\begin{equation}
m=\frac{2H^2}{\sinh H-H}\,\frac g\tau,\qquad \Phi=\frac{4\pi}{H}\,\frac g\tau .
\label{param}
\end{equation}
Over the positive denominator $(\cosh H-1)(\sinh H-H)$, the numerator of $D$ has Taylor coefficients $(4^n/6+4/3-2n)/(2n)!$ of $H^{2n}$ for $n\ge1$. They vanish for $n=1,2$ and are positive for $n\ge3$, so $D>0$. By continuity and the two limits below, every $m>0$ is reached.

\emph{Strong indentation, $H\to0$.} Here $m=40/H^2-20/21+\dots$ and $\Phi=(\pi/3)(40/H^2+22/21+\dots)$. Eliminating $H$,
\begin{equation}
F=\frac{\pi}{3}\frac{Y\delta^3}{a^2}+\frac{2\pi}{3}\tau\delta+\dots
\label{strong}
\end{equation}
In the limit $s/a^2=(\eta/H)^3$, which gives the Schwerin profile
\begin{equation}
w=\delta\left[1-(r/a)^{2/3}\right].
\end{equation}
At $\tau=0$ this profile and the cubic term of (\ref{strong}) satisfy (\ref{fvk}) identically, with $N_\theta=N_r/3$ and $u=0$ everywhere. The two terms of (\ref{strong}) are equal at $m=2$:
\begin{equation}
\delta_2=a\sqrt{2\tau/Y}.
\end{equation}

\emph{Weak indentation, $H\to\infty$.} Now $m\simeq4H^2e^{-H}$ and
\begin{equation}
F=\frac{4\pi\tau\delta}{H}\left[1+(4H-10)e^{-H}+\dots\right].
\end{equation}
The leading term has the form $2\pi\tau\delta/\ln(a/r_c)$ with core radius $r_c=ae^{-H/2}$. A point load thus replaces the fixed tip radius by a radius that depends on $\delta$.

\subsection*{(e) Tip radius and Poisson ratio without pretension [4 marks]}

For $\tau=0$ and $\nu=1/3$, a profile proportional to $a^{2/3}-r^{2/3}$ has $u=0$ everywhere and so also fits a finite tip:
\begin{equation}
F=\frac{\pi}{3}\frac{Y\delta^3}{(a^{2/3}-b^{2/3})^3}
=\frac{\pi}{3}\frac{Y\delta^3}{a^2}\left[1+3\left(\frac ba\right)^{2/3}+\dots\right].
\label{tip}
\end{equation}
For a point load with $\nu\ne1/3$, (\ref{edge}) fixes $H$ through $2\coth(H/2)=(1+\nu)(\cosh H-1)/(\sinh H-H)$, and $F=2\pi Y\delta^3(\sinh H-H)/(H^3a^2)$. For small $H^2$, $\nu-1/3=H^2/15$; negative $H^2$ covers $\nu<1/3$. Hence
\begin{equation}
F=\frac{\pi}{3}\frac{Y\delta^3}{a^2}\left[1+\frac34\left(\nu-\frac13\right)+\dots\right].
\end{equation}
Lowering $\nu$ from $1/3$ to an assumed 0.2 changes the force by −10.0 \% at this order.

\subsection*{(f) Numbers for the model sheet [5 marks]}

Take 3 hBN layers that stretch together, each with an assumed modulus of 300 N/m, so $Y=$ 900 N/m. The pretension is an assumed 0.3 N/m, and $\nu=1/3$ is also assumed. The geometry is $a=$ 600 nm and $b=$ 10 nm.

\begin{center}
\begin{tabular}{lr}
Crossover & $\delta$ (nm)\\ \hline
Tip correction equals linear term, $\delta_1$ & 3.83\\
Linear and cubic laws intersect, $\delta_c=a\sqrt{6\tau/(YL)}$ & 13.3\\
Pretension term equals cubic term, $\delta_2$ & 15.5
\end{tabular}
\end{center}

At $\delta_c$, $m=6/L$. The first correction in (\ref{strong}) is therefore $L/3$ times its leading term, which exceeds one here. Since $\delta_c>\delta_1$, the correction in (\ref{weak}) also exceeds its leading term. The intersection of the limiting laws thus lies outside both limiting regimes.

\begin{itemize}
\item At $\delta=$ 0.5 nm, the linear law gives 0.230 nN and its correction is 1.73 \%.
\item At $\delta=$ 6 nm, the point-load solution (\ref{param}) gives 3.67 nN. Its core radius, 25.3 nm, exceeds $b$.
\item At $\delta_2$, (\ref{param}) gives $\Phi=$ 4.11, against 4.19 from the two terms of (\ref{strong}).
\item At $\delta=$ 60 nm, the cubic law gives 565 nN. Pretension adds 6.67 \% for a point load. The finite tip adds 22.4 \% at $\tau=0$ by (\ref{tip}), which is the larger correction.
\end{itemize}

\textbf{Scaling check.} In the linear law, $\partial\ln F/\partial\ln a=-1/L$ and $Y$ drops out. In the cubic law, this exponent is $-2$ and $F$ is proportional to the number of layers. At fixed $\tau$, $a$ and $b$, all three crossover depths fall as the inverse square root of that number.